**Triple-defect vacancies in B2 NiAl at 1300 K**

The program tests the relation $x^3/[2(1-x)]=e^{-E/kT}$, where $x$ is the vacant fraction of nickel-sublattice sites, $E$ is the energy of two separated nickel vacancies plus one nickel antisite, $k$ is Boltzmann's constant and $T$ is the temperature. For $E=2.0$ eV and no formation entropy, the output gives $x=3.28\times10^{-3}$. The program asserts the atom balance and the counting of arrangements by enumerating small crystals. It compares the mass-action results with canonical sums over defect numbers, at stoichiometry and at 0.1 at.% to either side, and for changed temperature, energy and entropy. A further canonical sum tests a model of vacancy–antisite attraction in which each antisite has its own separate shell of eight nickel sites. There, an attraction of 0.2 eV raises $x$ by about 9%. This figure describes dispersed defects only: if antisites can share neighbouring vacancies and every vacancy–antisite contact gains 0.2 eV, the dispersed state is only metastable and the 9% is not an equilibrium result. Minimization of a four-defect free energy tests the energies at which aluminium vacancies and aluminium antisites each reach about 1% of the nickel vacancies at stoichiometry. Reducing the crystal in the main canonical sum from 20 million to 2 million atoms shifts $x$ by a relative $9\times10^{-5}$. The formation energy is an input, so the result is a model estimate and not a first-principles calculation.

## Numerical check

```python
"""Nickel-sublattice vacancies in B2 NiAl from triple defects.
Result under test: x^3/(2(1-x)) = K = exp(-E/kT) at stoichiometry,
with dilute limit x = 2^(1/3) exp(-E/3kT).
x: vacant fraction of Ni sites; a = x/2: Ni fraction on Al sites;
E: energy of two separated Ni vacancies plus one Ni antisite;
y: Al atom fraction. Energies are in eV, temperatures in K.
"""
from itertools import product, combinations
from math import comb
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq, minimize
from scipy.special import gammaln, logsumexp, xlogy

k_ev = k_joule / charge
energy = 2.0
temperature = 1300.0
kt = k_ev * temperature
K = np.exp(-energy / kt)


def log_comb(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def mass_action_fraction(E, T, y=0.5):
    constant = np.exp(-E / (k_ev * T))
    d = 2 * y - 1

    def residual(x):
        antisite = (x - d * (2 - x)) / 2
        return x**2 * antisite - (1 - x) * constant

    low = max(0.0, 2 * d / (1 + d))
    return brentq(residual, low, 0.2, xtol=1e-15)


def canonical_fraction(E, T, y=0.5, atoms=20_000_000):
    """Average over a truncated range of antisite numbers at fixed atoms."""
    n_al = round(y * atoms)
    n_ni = atoms - n_al
    first = max(0, (n_ni - n_al + 1) // 2)
    antisites = np.arange(first, first + int(0.02 * n_al))
    sites = n_al + antisites
    vacancies = sites + antisites - n_ni
    log_weight = (log_comb(sites, vacancies)
                  + log_comb(sites, antisites)
                  - antisites * E / (k_ev * T))
    weight = np.exp(log_weight - logsumexp(log_weight))
    return np.sum(weight * vacancies / sites) / np.sum(weight)


# Enumerate occupations of small crystals with four atoms of each kind.
atoms_each = 4
for sites in range(4, 8):
    found = 0
    for occupation in product((0, 1), repeat=2 * sites):
        vacancies = sum(occupation[:sites])
        antisites = sum(occupation[sites:])
        nickel = sites - vacancies + antisites
        aluminium = sites - antisites
        if nickel == atoms_each and aluminium == atoms_each:
            assert vacancies == 2 * antisites
            found += 1
    sets = sites - atoms_each
    assert found == comb(sites, 2 * sets) * comb(sites, sets)

x = mass_action_fraction(energy, temperature)
x_dilute = 2**(1 / 3) * np.exp(-energy / (3 * kt))
x_sum = canonical_fraction(energy, temperature)
x_sum_small = canonical_fraction(energy, temperature, atoms=2_000_000)
assert abs(x_sum / x - 1) < 1e-4
assert abs(x_sum_small / x_sum - 1) < 5e-4
assert abs(x_dilute * (1 - x_dilute / 3) / x_sum - 1) < 1e-4

# Temperature and composition dependence, against canonical sums.
other_t = {}
for t in (1000.0, 1600.0):
    other_t[t] = mass_action_fraction(energy, t)
    assert abs(canonical_fraction(energy, t) / other_t[t] - 1) < 5e-4
off = {}
for y in (0.499, 0.501):
    off[y] = mass_action_fraction(energy, temperature, y)
    reference = canonical_fraction(energy, temperature, y)
    assert abs(reference / off[y] - 1) < 5e-4
t1, t2 = 1290.0, 1310.0
slope = -np.log(canonical_fraction(energy, t1)
                / canonical_fraction(energy, t2))
slope /= 1 / (k_ev * t1) - 1 / (k_ev * t2)
slope_formula = energy / (3 + x / (1 - x))
assert abs(slope - slope_formula) < 1e-3

# An entropy of 3k lowers the formation free energy by 3kT.
x_entropy = canonical_fraction(energy - 3 * kt, temperature)
entropy_factor = x_entropy / x_sum
assert abs(entropy_factor / np.exp(1) - 1) < 0.01
x_low_e = mass_action_fraction(energy - 0.2, temperature)
x_high_e = mass_action_fraction(energy + 0.2, temperature)
assert abs(canonical_fraction(energy - 0.2, temperature)
           / x_low_e - 1) < 5e-4
assert abs(canonical_fraction(energy + 0.2, temperature)
           / x_high_e - 1) < 5e-4

# Attraction to an antisite: separate shells of eight Ni sites.
attraction = 0.2
boost = np.exp(attraction / kt)


def attracted_state(z):
    shell = ((1 + z * boost) / (1 + z))**8
    odds = K / z**2 * shell
    antisite = odds / (1 + odds)
    extra = z * boost / (1 + z * boost) - z / (1 + z)
    vacancy = z / (1 + z) + 8 * antisite * extra
    return vacancy, antisite


def attracted_balance(z):
    vacancy, antisite = attracted_state(z)
    return vacancy - 2 * antisite


z_root = brentq(attracted_balance, 1e-4, 0.05, xtol=1e-14)
x_attracted = attracted_state(z_root)[0]
pairs = 200_000
log_terms = []
fractions = []
for n in range(1, 1000):
    sites = pairs + n
    near = np.arange(0, 2 * n + 1)
    shell_sum = logsumexp(log_comb(8 * n, near)
                          + log_comb(sites - 8 * n, 2 * n - near)
                          + near * attraction / kt)
    log_terms.append(log_comb(sites, n) + shell_sum - n * energy / kt)
    fractions.append(2 * n / sites)
log_terms = np.array(log_terms)
weights = np.exp(log_terms - logsumexp(log_terms))
x_attracted_sum = np.dot(weights, fractions) / weights.sum()
assert abs(x_attracted_sum / x_attracted - 1) < 5e-3

# Count compact triples from B2 geometry around one Al site.
ni_sites = np.array(list(product(range(4), repeat=3)), dtype=float)
distances = np.linalg.norm(ni_sites - np.array([1.5, 1.5, 1.5]), axis=1)
neighbours = np.flatnonzero(np.isclose(distances, np.sqrt(3) / 2))
compact_count = len(list(combinations(neighbours, 2)))
assert compact_count == comb(8, 2)
x_compact = 2 * compact_count * K

# Energies at which omitted defects reach one per cent of x.
schottky = -kt * np.log(0.01 * x**2)
exchange = -kt * np.log(0.01 * x * x / 2)
# Individual energies below are a gauge choice; only balanced sums matter.
e_v, e_a = 0.5, energy - 2 * 0.5
e_s, e_b = schottky - e_v, exchange - e_a


def four_defects(logs):
    antisite, al_antisite, al_vacancy = np.exp(logs)
    sites = 1 + al_vacancy + antisite - al_antisite
    vacancy = al_vacancy + 2 * antisite - 2 * al_antisite
    return vacancy, antisite, al_vacancy, al_antisite, sites


def free_energy(logs):
    v, a, s, b, sites = four_defects(logs)
    ni_left, al_left = sites - v - b, sites - s - a
    if min(v, ni_left, al_left) <= 0:
        return 1e6
    entropy = 2 * xlogy(sites, sites)
    entropy -= sum(xlogy(q, q) for q in (v, a, s, b, ni_left, al_left))
    cost = (e_v * v + e_a * a + e_s * s + e_b * b) / kt
    return 1000 * (cost - entropy)


point = np.log([2e-3, 1e-4, 1e-4])
for _ in range(3):
    fit = minimize(free_energy, point, method="Nelder-Mead",
                   options={"xatol": 1e-6, "fatol": 1e-13,
                            "maxiter": 3000, "maxfev": 6000})
    point = fit.x
v4, a4, s4, b4, sites4 = four_defects(point)
assert abs(s4 / v4 - 0.01) < 5e-4
assert abs(b4 / v4 - 0.01) < 5e-4
assert abs(v4 / sites4 / x - 1) < 0.01

lattice_nm = 0.288
density = x / (lattice_nm * 1e-7)**3
all_sites = x / 2

print(f"Triple-defect formation energy: {energy:.3f} eV")
print(f"Temperature: {temperature:.1f} K")
print(f"Boltzmann constant: {k_ev:.6e} eV/K")
print(f"Thermal energy kT: {kt:.6f} eV")
print(f"E/kT: {energy / kt:.4f} (dimensionless)")
print(f"E/(3kT): {energy / (3 * kt):.4f} (dimensionless)")
print(f"exp(-E/kT), K: {K:.4e} (dimensionless)")
print(f"exp(-E/3kT): {np.exp(-energy / (3 * kt)):.4e} (dimensionless)")
print(f"Dilute Ni-site vacancy fraction: {x_dilute:.6e} (fraction)")
print(f"Full Ni-site vacancy fraction: {x:.6e} (fraction)")
print(f"Main result in per cent: {100 * x:.3f} %")
print(f"Ni sites per vacancy: {1 / x:.1f} (sites)")
print(f"Dilute-limit relative excess: {100 * (x_dilute / x - 1):.3f} %")
print(f"Ni antisite fraction on Al sites: {x / 2:.6e} (fraction)")
print(f"Vacancy fraction over all sites: {all_sites:.6e} (fraction)")
print(f"Rough lattice parameter: {lattice_nm:.3f} nm")
print(f"Vacancy number density: {density:.2e} cm^-3")
print(f"Canonical sum, 20 million atoms: {x_sum:.6e} (fraction)")
print(f"Canonical sum, 2 million atoms: {x_sum_small:.6e} (fraction)")
print(f"Relative size shift: {abs(x_sum_small / x_sum - 1):.2e} (fraction)")
print(f"Apparent energy from sums: {slope:.4f} eV")
print(f"Apparent energy from formula: {slope_formula:.4f} eV")
for t, value in other_t.items():
    print(f"Vacancy fraction at {t:.0f} K: {value:.4e} (fraction)")
print(f"Vacancy fraction for E = 1.8 eV: {x_low_e:.4e} (fraction)")
print(f"Vacancy fraction for E = 2.2 eV: {x_high_e:.4e} (fraction)")
print(f"Multiplier for entropy 3k: {entropy_factor:.3f} (ratio)")
for y, value in off.items():
    print(f"Vacancy fraction at {100 * y:.1f} at.% Al: {value:.4e}")
print(f"Trial vacancy-antisite attraction: {attraction:.2f} eV")
print(f"Vacancy fraction with attraction: {x_attracted:.4e} (fraction)")
print(f"Attraction canonical sum: {x_attracted_sum:.4e} (fraction)")
print(f"Increase from attraction: {100 * (x_attracted / x - 1):.1f} %")
print(f"Compact arrangements per antisite: {compact_count} (count)")
print(f"Compact-only vacancy fraction: {x_compact:.3e} (fraction)")
print(f"Schottky energy for 1% Al vacancies: {schottky:.3f} eV")
print(f"Exchange energy for 1% Al antisites: {exchange:.3f} eV")
print(f"Minimized Al-vacancy/Ni-vacancy ratio: {100 * s4 / v4:.3f} %")
print(f"Minimized Al-antisite/Ni-vacancy ratio: {100 * b4 / v4:.3f} %")
print(f"Ni-vacancy shift with both: {100 * (v4 / sites4 / x - 1):.3f} %")
print("finished without a failed check")
```

Running it gives:

```
Triple-defect formation energy: 2.000 eV
Temperature: 1300.0 K
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kT: 0.112025 eV
E/kT: 17.8531 (dimensionless)
E/(3kT): 5.9510 (dimensionless)
exp(-E/kT), K: 1.7640e-08 (dimensionless)
exp(-E/3kT): 2.6031e-03 (dimensionless)
Dilute Ni-site vacancy fraction: 3.279757e-03 (fraction)
Full Ni-site vacancy fraction: 3.276172e-03 (fraction)
Main result in per cent: 0.328 %
Ni sites per vacancy: 305.2 (sites)
Dilute-limit relative excess: 0.109 %
Ni antisite fraction on Al sites: 1.638086e-03 (fraction)
Vacancy fraction over all sites: 1.638086e-03 (fraction)
Rough lattice parameter: 0.288 nm
Vacancy number density: 1.37e+20 cm^-3
Canonical sum, 20 million atoms: 3.276138e-03 (fraction)
Canonical sum, 2 million atoms: 3.275840e-03 (fraction)
Relative size shift: 9.11e-05 (fraction)
Apparent energy from sums: 0.6659 eV
Apparent energy from formula: 0.6659 eV
Vacancy fraction at 1000 K: 5.5006e-04 (fraction)
Vacancy fraction at 1600 K: 9.9766e-03 (fraction)
Vacancy fraction for E = 1.8 eV: 5.9351e-03 (fraction)
Vacancy fraction for E = 2.2 eV: 1.8077e-03 (fraction)
Multiplier for entropy 3k: 2.713 (ratio)
Vacancy fraction at 49.9 at.% Al: 2.3544e-03
Vacancy fraction at 50.1 at.% Al: 5.2586e-03
Trial vacancy-antisite attraction: 0.20 eV
Vacancy fraction with attraction: 3.5737e-03 (fraction)
Attraction canonical sum: 3.5787e-03 (fraction)
Increase from attraction: 9.1 %
Compact arrangements per antisite: 28 (count)
Compact-only vacancy fraction: 9.878e-07 (fraction)
Schottky energy for 1% Al vacancies: 1.798 eV
Exchange energy for 1% Al antisites: 1.875 eV
Minimized Al-vacancy/Ni-vacancy ratio: 1.007 %
Minimized Al-antisite/Ni-vacancy ratio: 0.992 %
Ni-vacancy shift with both: -0.324 %
finished without a failed check
```
